# Interface thermal conductance of matched cubic crystals from independent chains: verification in Python

```python
# Result under test: the thermal conductance per area of a flat interface between
# two lattice-matched scalar simple-cubic crystals is
#   G = (1/a^2) < integral dw/(2 pi) c(w) T(w,q) >_q ,
# where T is the transmission of one chain per in-plane wavevector q.
# Symbols: a lattice constant; m1,K1 / m2,K2 mass and spring left / right;
# Kc interface spring; s = 2 - cos(qx a) - cos(qy a); on-site spring 2 K s;
# c(w) = hbar w dn/dT, heat capacity of one mode; pair = (m1, K1, m2, K2, Kc).
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass
from scipy.special import ellipk

a = 0.27e-9
m1, m2 = 28 * atomic_mass, 73 * atomic_mass
K1, K2, Kc = 35.0, 30.0, 32.0
PAIR = (m1, K1, m2, K2, Kc)
T_USE = 300.0
MW = 1e-6


def mode_heat(w, temp):
    x = hbar * w / (2 * kB * temp)
    return kB * (x / np.sinh(x)) ** 2


def phase_factor(w, s, m, K):
    """exp(i theta) of the outgoing or decaying wave in a chain."""
    c = 1 - (m * w**2 - 2 * K * s) / (2 * K)
    root = np.sqrt((c * c - 1).astype(complex))
    return np.where(c > 1, c - root, c + root)


def scattering(w, s, pair):
    """Transmission and reflection probability for a wave from the left."""
    ma, Ka, mb, Kb, Ki = pair
    z1 = Ka * (1 - 1 / phase_factor(w, s, ma, Ka))
    z2 = Kb * (1 - 1 / phase_factor(w, s, mb, Kb))
    den = z1 + z2 - z1 * z2 / Ki
    trans = 4 * z1.imag * z2.imag / np.abs(den) ** 2
    r = 2j * z1.imag / den * (1 - z2 / Ki) - 1
    return trans, np.abs(r) ** 2


def overlap(s, pair):
    ma, Ka, mb, Kb, _ = pair
    lo2 = np.maximum(2 * Ka * s / ma, 2 * Kb * s / mb)
    hi2 = np.minimum(Ka * (2 * s + 4) / ma, Kb * (2 * s + 4) / mb)
    return np.sqrt(lo2), np.sqrt(hi2)


def chain_conductance(s, pair, temp, nodes=128):
    """Landauer conductance (W/K) of each chain in the array s."""
    s = np.atleast_1d(np.asarray(s, float))
    out = np.zeros(len(s))
    lo, hi = overlap(s, pair)
    is_open = hi > lo
    so, lo, width = s[is_open, None], lo[is_open, None], (hi - lo)[is_open, None]
    x, wt = np.polynomial.legendre.leggauss(nodes)
    phi = np.pi * (x + 1) / 2
    w = lo + width * (1 - np.cos(phi)) / 2
    dw = width * np.sin(phi) / 2 * wt * np.pi / 2
    trans = scattering(w, so, pair)[0]
    out[is_open] = np.sum(dw * mode_heat(w, temp) * trans, axis=1) / (2 * np.pi)
    return out


def mesh_s(N):
    q = (np.arange(N // 2) + 0.5) * 2 * np.pi / N
    return (2 - np.cos(q)[:, None] - np.cos(q)[None, :]).ravel()


def mesh_G(N, pair=PAIR, temp=T_USE, nodes=128):
    return chain_conductance(mesh_s(N), pair, temp, nodes).mean() / a**2


def closing_s(pair):
    ratio = (pair[3] / pair[2]) / (pair[1] / pair[0])
    return 2 * ratio / (1 - ratio)


def reference_G(temp, pair=PAIR, nodes=200):
    """Same average through the exact density of s, no transverse mesh."""
    x, wt = np.polynomial.legendre.leggauss(nodes)
    x, wt = (x + 1) / 2, wt / 2
    sc = closing_s(pair)
    s = sc * x**2
    density = ellipk(1 - (2 - s) ** 2 / 4) / np.pi**2
    g = chain_conductance(s, pair, temp, 200)
    return np.sum(wt * 2 * sc * x * density * g) / a**2


# ---------- real-space supercell, used as an independent road ----------
def plane_laplacian(nx, ny, tx, ty):
    """In-plane spring matrix / K with Bloch phases tx, ty on each bond."""
    L = np.zeros((nx * ny, nx * ny), complex)
    for i in range(nx):
        for j in range(ny):
            p = i * ny + j
            for o, t in ((((i + 1) % nx) * ny + j, tx), (i * ny + (j + 1) % ny, ty)):
                L[p, p] += 1
                L[o, o] += 1
                L[p, o] -= np.exp(1j * t)
                L[o, p] -= np.exp(-1j * t)
    return L


def lead_by_decimation(w, L, m, K):
    one = np.eye(len(L))
    bulk = m * w[:, None, None] ** 2 * (1 + 1e-7j) * one - K * L - 2 * K * one
    surf = bulk.copy()
    up = np.broadcast_to(K * one, bulk.shape).astype(complex)
    down = up.copy()
    for _ in range(45):
        inv = np.linalg.inv(bulk)
        ud, du = up @ inv @ down, down @ inv @ up
        surf = surf - ud
        bulk = bulk - ud - du
        up, down = -up @ inv @ up, -down @ inv @ down
    return K**2 * np.linalg.inv(surf)


def lead_by_modes(w, L, m, K):
    ev, U = np.linalg.eigh(L)
    sig = -K * phase_factor(w[:, None], ev[None, :] / 2, m, K)
    return (U[None] * sig[:, None, :]) @ U.conj().T


def supercell_transmission(w, L, masses, lead):
    """masses[0], masses[1]: atoms of the last left and first right layer."""
    n = len(L)
    one = np.eye(n)
    sl, sr = lead(w, L, m1, K1), lead(w, L, m2, K2)
    w2 = w[:, None, None] ** 2
    D = np.zeros((len(w), 2 * n, 2 * n), complex)
    D[:, :n, :n] = w2 * np.diag(masses[0]) - K1 * L - (K1 + Kc) * one - sl
    D[:, n:, n:] = w2 * np.diag(masses[1]) - K2 * L - (K2 + Kc) * one - sr
    D[:, :n, n:] = Kc * one
    D[:, n:, :n] = Kc * one
    G = np.linalg.inv(D)[:, :n, n:]
    dag = lambda M: M.conj().transpose(0, 2, 1)
    gl, gr = 1j * (sl - dag(sl)), 1j * (sr - dag(sr))
    return np.trace(gl @ G @ gr @ dag(G), axis1=1, axis2=2).real


w_top = np.sqrt(12 * K2 / m2)
w_test = w_top * np.linspace(0.13, 0.93, 9)
L43 = plane_laplacian(4, 3, 0.11, 0.07)
clean43 = np.array([np.full(12, m1), np.full(12, m2)])
T_real = supercell_transmission(w_test, L43, clean43, lead_by_decimation)
qx = 2 * np.pi * np.arange(4) / 4 + 0.11
qy = 2 * np.pi * np.arange(3) / 3 + 0.07
s43 = (2 - np.cos(qx)[:, None] - np.cos(qy)[None, :]).ravel()
T_chain = scattering(w_test[:, None], s43[None, :], PAIR)[0].sum(axis=1)
supercell_error = np.max(np.abs(T_real - T_chain))
assert T_chain.max() > 0.5 and supercell_error < 1e-4

# closing of the band overlap, seen without using the band formula
s_close = closing_s(PAIR)
w_scan = np.linspace(0.01, 1.0, 600) * w_top
one_pair = np.array([[m1], [m2]])
peak = [supercell_transmission(w_scan, np.array([[2 * f * s_close + 0j]]),
                               one_pair, lead_by_decimation).max() for f in (0.9, 1.1)]
assert peak[0] > 1e-2 and peak[1] < 1e-3

# long-wavelength limit at normal incidence: acoustic impedances
Z1, Z2 = np.sqrt(K1 * m1), np.sqrt(K2 * m2)
T_acoustic = 4 * Z1 * Z2 / (Z1 + Z2) ** 2
T_low = scattering(np.array([1e-3 * w_top]), 0.0, PAIR)[0][0]
assert abs(T_low - T_acoustic) < 1e-4


# ---------- heat current after joining a warm and a cold finite chain ----------
def joined_chain_current(s, temp, n=300):
    mass = np.r_[np.full(n, m1), np.full(n, m2)]
    phi = np.diag(np.r_[np.full(n, 2 * K1 * s), np.full(n, 2 * K2 * s)])

    def bond(i, K):
        phi[i, i] += K
        phi[i + 1, i + 1] += K
        phi[i, i + 1] -= K
        phi[i + 1, i] -= K

    for i in range(n - 1):
        bond(i, K1)
        bond(n + i, K2)
    scale = np.sqrt(np.outer(mass, mass))
    e0, V = np.linalg.eigh((phi / scale)[:n, :n])
    heat = mode_heat(np.sqrt(e0), temp)
    Cx, Cv = (V * (heat / e0)) @ V.T, (V * heat) @ V.T
    bond(n - 1, Kc)
    e1, W = np.linalg.eigh(phi / scale)
    Om = np.sqrt(e1)
    t = np.linspace(150, 550, 801) * np.sqrt(m1 / K1)
    co, si = np.cos(np.outer(t, Om)), np.sin(np.outer(t, Om))
    stretch = W[n - 1] / np.sqrt(m1) - W[n] / np.sqrt(m2)
    right = W[n] / np.sqrt(m2)
    P = W[:n].T
    from_x = np.sum(((co * stretch) @ P @ Cx) * ((-si * Om * right) @ P), axis=1)
    from_v = np.sum(((si / Om * stretch) @ P @ Cv) * ((co * right) @ P), axis=1)
    return Kc * np.mean(from_x + from_v)


g_time = joined_chain_current(0.3, 100.0)
g_landauer = chain_conductance(0.3, PAIR, 100.0)[0]
assert abs(g_time / g_landauer - 1) < 0.01

# ---------- ballistic conductances, checked with three-dimensional velocities ----------
LEFT, RIGHT = (m1, K1, m1, K1, K1), (m2, K2, m2, K2, K2)
kz = (np.arange(4000) + 0.5) * 2 * np.pi / 4000 - np.pi
s16 = mesh_s(16)
w3 = np.sqrt(2 * K1 * (s16[:, None] + 1 - np.cos(kz)) / m1)
v3 = K1 * np.abs(np.sin(kz)) / (m1 * w3)
G_velocity = np.mean(0.5 * v3 * mode_heat(w3, T_USE)) / a**2
assert abs(G_velocity / mesh_G(16, LEFT) - 1) < 1e-4
G_L, G_R = mesh_G(128, LEFT), mesh_G(128, RIGHT)

# ---------- transverse mesh ----------
G_ref, G_ref10 = reference_G(T_USE), reference_G(10.0)
meshes = (4, 8, 16, 32, 64, 128)
G_mesh = {N: mesh_G(N) for N in meshes}
G_mesh10 = {N: mesh_G(N, temp=10.0) for N in meshes}
G = G_mesh[128]
assert abs(G / G_ref - 1) < 1e-4
assert abs(G_mesh10[32] / G_ref10 - 1) > 10 * abs(G_mesh[32] / G_ref - 1)
rms = lambda sizes: np.sqrt(np.mean([(mesh_G(N) / G_ref - 1) ** 2 for N in sizes]))
order = np.log(rms((12, 14, 16, 18)) / rms((48, 56, 64, 72))) / np.log(4)
assert 2.4 < order < 3.9
node_shift = mesh_G(64, nodes=64) / mesh_G(64, nodes=128) - 1
assert abs(node_shift) < 1e-5
cold_ratio = reference_G(5.0) / reference_G(2.5)
assert abs(cold_ratio / 8 - 1) < 0.02

# ---------- local instead of reservoir temperatures ----------
w_all = (np.arange(6000) + 0.5) / 6000 * np.sqrt(12 * K1 / m1)
heat_all = mode_heat(w_all, T_USE)[None, :]
tr, rf = scattering(w_all[None, :], s16[:, None], PAIR)
in_left = np.abs(m1 * w_all**2 / (2 * K1) - s16[:, None] - 1) < 1
in_right = np.abs(m2 * w_all**2 / (2 * K2) - s16[:, None] - 1) < 1
temp_left = 0.5 * (1 + np.sum(heat_all * rf * in_left) / np.sum(heat_all * in_left))
temp_right = 0.5 * np.sum(heat_all * tr) / np.sum(heat_all * in_right)
flux = np.sum(heat_all * tr) * (w_all[1] - w_all[0]) / (2 * np.pi * len(s16) * a**2)
G_loc_direct = flux / (temp_left - temp_right)
local = lambda g, gl, gr: 1 / (1 / g - 0.5 / gl - 0.5 / gr)
G_loc_formula16 = local(mesh_G(16), mesh_G(16, LEFT), mesh_G(16, RIGHT))
assert abs(G_loc_direct / G_loc_formula16 - 1) < 3e-3
G_loc = local(G, G_L, G_R)

# ---------- atomic mixing of the two interface layers ----------
rng = np.random.default_rng(7)
nw, n_side = 80, 6
n_at = n_side**2
w_mid = (np.arange(nw) + 0.5) / nw * w_top
planes = [plane_laplacian(n_side, n_side, np.pi / 12, sg * np.pi / 12) for sg in (1, -1)]


def supercell_G(masses):
    T = np.mean([supercell_transmission(w_mid, L, masses, lead_by_modes)
                 for L in planes], axis=0)
    return np.sum(T * mode_heat(w_mid, T_USE)) * w_top / nw / (2 * np.pi * n_at * a**2)


G_clean = supercell_G(np.array([np.full(n_at, m1), np.full(n_at, m2)]))
assert abs(G_clean / mesh_G(12) - 1) < 0.05  # coarse frequency grid
half = np.r_[np.full(n_at // 2, m1), np.full(n_at // 2, m2)]
G_mix = np.array([supercell_G(np.array([rng.permutation(half), rng.permutation(half)]))
                  for _ in range(4)])

# ---------- one chain in detail ----------
s_ex = 2 - 2 * np.cos(0.5)
lo_ex, hi_ex = overlap(np.array([s_ex]), PAIR)
w_ex = 0.5 * (lo_ex + hi_ex)
T_ex = scattering(w_ex, s_ex, PAIR)[0][0]
THz = 1e-12 / (2 * np.pi)
edge = lambda m, K, extra: np.sqrt(K * (2 * s_ex + extra) / m) * THz
heat_flux = 1e9

print(f"lattice constant {a*1e9:.2f} nm; masses {m1/atomic_mass:.0f}, {m2/atomic_mass:.0f} u")
print(f"springs left, right, interface: {K1:.0f}, {K2:.0f}, {Kc:.0f} N/m")
print(f"top frequency left, right: {np.sqrt(12*K1/m1)*THz:.2f}, {w_top*THz:.2f} THz")
print(f"sound speed left, right: {a*np.sqrt(K1/m1):.0f}, {a*np.sqrt(K2/m2):.0f} m/s")
print(f"acoustic transmission, normal incidence: {T_acoustic:.4f}")
print(f"same from chain at low frequency: {T_low:.4f}")
print(f"closing value s_c: {s_close:.4f}")
print(f"open share of in-plane zone: {np.mean(mesh_s(512) < s_close):.4f}")
print(f"peak transmission at 0.9 s_c, 1.1 s_c: {peak[0]:.3f}, {peak[1]:.1e}")
print(f"example chain qx a = qy a = 0.5: s = {s_ex:.4f}")
print(f"  on-site springs left, right: {2*K1*s_ex:.2f}, {2*K2*s_ex:.2f} N/m")
print(f"  left band: {edge(m1,K1,0):.3f} to {edge(m1,K1,4):.3f} THz")
print(f"  right band: {edge(m2,K2,0):.3f} to {edge(m2,K2,4):.3f} THz")
print(f"  transmission at {w_ex[0]*THz:.3f} THz: {T_ex:.4f}")
print(f"  conductance at 300 K: {chain_conductance(s_ex,PAIR,T_USE)[0]*1e12:.3f} pW/K")
print(f"supercell 4x3 vs chains, largest error: {supercell_error:.1e}")
print(f"joined chains, s=0.3, 100 K: {g_time*1e12:.4f} pW/K")
print(f"Landauer, same chain: {g_landauer*1e12:.4f} pW/K")
print("mesh N: G at 300 K (MW/m2K), rel. error; rel. error at 10 K")
for N in meshes:
    print(f"  {N:4d}: {G_mesh[N]*MW:.4f}, {G_mesh[N]/G_ref-1:+.1e}; {G_mesh10[N]/G_ref10-1:+.1e}")
print(f"mesh-free reference, 300 K: {G_ref*MW:.4f} MW/m2K")
print(f"mesh-free reference, 10 K: {G_ref10*MW:.4f} MW/m2K")
print(f"observed order of mesh error: {order:.2f}")
print(f"shift, 64 to 128 frequency nodes: {abs(node_shift):.1e}")
print(f"G(5 K)/G(2.5 K): {cold_ratio:.3f}")
for temp in (100.0, 400.0):
    print(f"G at {temp:.0f} K: {mesh_G(128, temp=temp)*MW:.2f} MW/m2K")
print(f"classical limit of G: {mesh_G(128, temp=1e5)*MW:.2f} MW/m2K")
print(f"three polarizations, 300 K: {3*G*MW:.1f} MW/m2K")
print(f"  resistance: {1e9/(3*G):.3f} m2K/GW")
print(f"  step at {heat_flux*1e-10:.1f} MW/cm2: {heat_flux/(3*G):.2f} K")
print("neglected effects, one polarization, 300 K, MW/m2K:")
print(f"  ballistic left, right: {G_L*MW:.1f}, {G_R*MW:.1f}")
print(f"  inelastic ceiling: {min(G_L, G_R)*MW:.1f}")
print(f"  G for local temperatures: {G_loc*MW:.2f}")
print(f"  right crystal 10% stiffer: {mesh_G(128,(m1,K1,m2,1.1*K2,Kc))*MW:.2f}")
print(f"  interface spring halved: {mesh_G(128,(m1,K1,m2,K2,Kc/2))*MW:.2f}")
print(f"  interface spring one tenth: {mesh_G(128,(m1,K1,m2,K2,Kc/10))*MW:.2f}")
print(f"  6x6 supercell, sharp: {G_clean*MW:.2f}")
print(f"  6x6 supercell, mixed: {G_mix.mean()*MW:.2f} (spread {G_mix.std(ddof=1)*MW:.2f})")
print("checks complete")
```

It prints:

```
lattice constant 0.27 nm; masses 28, 73 u
springs left, right, interface: 35, 30, 32 N/m
top frequency left, right: 15.13, 8.67 THz
sound speed left, right: 7408, 4248 m/s
acoustic transmission, normal incidence: 0.9607
same from chain at low frequency: 0.9607
closing value s_c: 0.9796
open share of in-plane zone: 0.1803
peak transmission at 0.9 s_c, 1.1 s_c: 0.129, 4.7e-08
example chain qx a = qy a = 0.5: s = 0.2448
  on-site springs left, right: 17.14, 14.69 N/m
  left band: 3.056 to 9.252 THz
  right band: 1.752 to 5.305 THz
  transmission at 4.180 THz: 0.7650
  conductance at 300 K: 19.850 pW/K
supercell 4x3 vs chains, largest error: 1.9e-07
joined chains, s=0.3, 100 K: 11.9708 pW/K
Landauer, same chain: 11.9698 pW/K
mesh N: G at 300 K (MW/m2K), rel. error; rel. error at 10 K
     4: 16.6122, -4.2e-01; -1.0e+00
     8: 27.7312, -3.2e-02; -9.9e-01
    16: 28.5303, -4.5e-03; -5.8e-01
    32: 28.6444, -5.0e-04; -8.8e-02
    64: 28.6571, -5.5e-05; -9.6e-03
   128: 28.6585, -6.3e-06; -1.2e-03
mesh-free reference, 300 K: 28.6587 MW/m2K
mesh-free reference, 10 K: 0.1560 MW/m2K
observed order of mesh error: 2.93
shift, 64 to 128 frequency nodes: 8.2e-15
G(5 K)/G(2.5 K): 7.997
G at 100 K: 22.04 MW/m2K
G at 400 K: 29.10 MW/m2K
classical limit of G: 29.69 MW/m2K
three polarizations, 300 K: 86.0 MW/m2K
  resistance: 11.631 m2K/GW
  step at 0.1 MW/cm2: 11.63 K
neglected effects, one polarization, 300 K, MW/m2K:
  ballistic left, right: 596.4, 392.7
  inelastic ceiling: 392.7
  G for local temperatures: 30.50
  right crystal 10% stiffer: 33.75
  interface spring halved: 22.10
  interface spring one tenth: 2.40
  6x6 supercell, sharp: 28.33
  6x6 supercell, mixed: 58.27 (spread 1.40)
checks complete
```
